**Rigid-translation sum rule for self-consistent first-order potentials**

The program tests $\sum_\kappa\langle m|dV/dx_\kappa|n\rangle=-(i/\hbar)(e_n-e_m)\langle m|p|n\rangle$, where $V$ is the Kohn–Sham potential, $x_\kappa$ the position of sublattice $\kappa$, $e_n$ and $|n\rangle$ the band energies and Bloch states at one $k$, and $p$ the canonical momentum. The model is a one-dimensional crystal with three inequivalent ions, nonlocal potentials, Hartree interaction and local-density exchange. The program solves the linear-response equations for each ion and, separately, differentiates self-consistent Hamiltonians of displaced crystals. It asserts that both sums agree with the formula, that the summed diagonals vanish while single-ion and bare diagonals do not, and that the summed density response is $-dn/dx$. It also asserts that the occupied sum of bare diagonals vanishes, that the chemical potential of the metallic cell is unchanged by a rigid shift, and that $m$ times the velocity cannot replace $p$. For the six lowest bands, the output shows deviations from the formula below $10^{-10}$ eV/Å for the response sum and below $10^{-6}$ eV/Å for the displaced crystals, with matrix elements of order 1 eV/Å.

## Program and output

```python
"""
RESULT UNDER TEST (rigid-translation sum rule of first-order potentials):
    sum over ions of <m| dV/dx_ion |n> = -(i/hbar) (e_n - e_m) <m|p|n>,
with zero diagonal elements.  V is the SELF-CONSISTENT Kohn-Sham potential
(ionic local + nonlocal, Hartree, exchange), x_ion the position of one
sublattice (displacement with q = 0), e_n and |n> the band energies and Bloch
states at one k, and p the canonical momentum.

Model: a crystal varying along x only, period L, cross-section AREA per cell.
Ions are smeared charges with optional separable nonlocal potentials.
Electrons: Hartree + local-density exchange, plane waves.
Units inside the program: eV, angstrom; momentum is stored as p/hbar in 1/A.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

HB2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # hbar^2/2m, eV A^2
COUL = const.e / const.epsilon_0 * 1e10                   # e^2/eps0, eV A

L, AREA = 6.0, 8.0
POS = np.array([0.5, 2.3, 4.6])        # ion positions, A
SIGMA = np.array([0.4, 0.4, 0.5])      # widths of the ionic charges, A
DNL = np.array([0.0, 6.0, 3.0])        # nonlocal strengths, eV
SNL = 0.5                              # width of the nonlocal projectors, A
JMAX, NGRID, NK = 16, 96, 12

j = np.arange(-JMAX, JMAX + 1)
G = 2 * np.pi * j / L
dG = G[:, None] - G[None, :]
index = (j[:, None] - j[None, :]) % NGRID
x_grid = np.arange(NGRID) * L / NGRID
G_grid = 2 * np.pi * np.fft.fftfreq(NGRID, 1 / NGRID) / L
waves = np.exp(1j * np.outer(x_grid, G)) / np.sqrt(L)
coulomb = np.zeros(NGRID)
coulomb[1:] = COUL / (AREA * G_grid[1:]**2)
k_mesh = ((np.arange(NK) + 0.5) / NK - 0.5) * 2 * np.pi / L
K_TEST = np.array([0.15 * 2 * np.pi / L])


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def local_matrix(v):
    """Plane-wave matrix of a local potential given on the grid."""
    return (np.fft.fft(v) / NGRID)[index]


def ion_fourier(i, x, charge):
    return -charge * coulomb / L * np.exp(-(G_grid * SIGMA[i])**2 / 2
                                          - 1j * G_grid * x)


def ion_operator(i, x, charge, k):
    """Local plus nonlocal potential of ion i for every k in the array k."""
    q = k[:, None] + G
    b = np.exp(-(q * SNL)**2 / 2 - 1j * q * x)
    nonlocal_part = (DNL[i] * 2 * SNL * np.sqrt(np.pi) / L
                     * b[:, :, None] * b.conj()[:, None, :])
    return ion_fourier(i, x, charge)[index] + nonlocal_part


def hamiltonian(k, v_hx, positions, charges):
    h = np.array([np.diag(HB2M * (kk + G)**2).astype(complex) for kk in k])
    for i in range(3):
        h = h + ion_operator(i, positions[i], charges[i], k)
    return h + local_matrix(v_hx)


def exchange(n):
    return -COUL / (4 * np.pi) * (3 * n / (np.pi * AREA))**(1 / 3)


def hartree(n):
    return np.fft.ifft(coulomb * np.fft.fft(n)).real


def density(p_matrix):
    return ((waves @ p_matrix) * waves.conj()).sum(axis=1).real


def solve_states(v_hx, positions, charges, kT):
    e, c = np.linalg.eigh(hamiltonian(k_mesh, v_hx, positions, charges))
    target = charges.sum()

    def excess(mu):
        return 2 * expit((mu - e) / kT).sum() / NK - target
    mu = brentq(excess, e.min() - 20, e.max(), xtol=1e-13, rtol=1e-14)
    f = 2 * expit((mu - e) / kT)
    n = density(((c * f[:, None, :]) @ dagger(c)).mean(axis=0))
    return e, c, f, n


def scf(positions, charges, kT, v_start=None):
    """Self-consistent Hartree + exchange potential by Anderson mixing."""
    if v_start is None:
        ions = sum(ion_fourier(i, positions[i], charges[i]) for i in range(3))
        v_start = -NGRID * np.fft.ifft(ions).real
    v, old_v, old_r, beta = v_start.copy(), [], [], 0.3
    for _ in range(300):
        e, c, f, n = solve_states(v, positions, charges, kT)
        r = hartree(n) + exchange(n) - v
        if np.abs(r).max() < 1e-9:
            return v, e, c, f, n
        step = beta * r
        if old_r:
            d_r = np.array([r - a for a in old_r]).T
            d_v = np.array([v - a for a in old_v]).T
            g = np.linalg.lstsq(d_r, r, rcond=1e-12)[0]
            step = step - (d_v + beta * d_r) @ g
        old_v, old_r = (old_v + [v])[-10:], (old_r + [r])[-10:]
        v = v + step
    raise AssertionError("self-consistency not reached")


def make_response(e, c, f, kT):
    """Density and chemical-potential response to a perturbing operator."""
    slope = -f * (1 - f / 2) / kT
    de = e[:, :, None] - e[:, None, :]
    df = f[:, :, None] - f[:, None, :]
    close = np.abs(de) < 1e-6
    quotient = np.where(close, (slope[:, :, None] + slope[:, None, :]) / 2,
                        df / np.where(close, 1.0, de))
    diag = np.arange(len(G))

    def respond(operator):
        w = dagger(c) @ operator @ c
        total = slope.sum()
        dmu = 0.0
        if total != 0:
            dmu = (slope * w[:, diag, diag].real).sum() / total
        w = quotient * w
        w[:, diag, diag] -= slope * dmu
        return density((c @ w @ dagger(c)).mean(axis=0)), dmu
    return respond


def study(charges, kT):
    v, e, c, f, n = scf(POS, charges, kT)
    respond = make_response(e, c, f, kT)
    unit = np.eye(NGRID)
    chi0 = np.array([respond(local_matrix(u))[0] for u in unit]).T
    kernel = (np.array([hartree(u) for u in unit]).T
              + np.diag(exchange(n) / (3 * n)))
    dielectric = unit - chi0 @ kernel

    # states at a general k, with a fixed phase for printing
    h0 = hamiltonian(K_TEST, v, POS, charges)[0]
    et, ct = np.linalg.eigh(h0)
    lead = ct[np.abs(ct).argmax(axis=0), np.arange(len(G))]
    ct = ct * (lead.conj() / np.abs(lead))
    p = dagger(ct) @ np.diag(K_TEST[0] + G) @ ct
    gap = et[None, :] - et[:, None]            # e_n - e_m at [m, n]
    formula = -1j * gap * p

    elements, bare, dn, dmu, bare_mesh = [], [], [], [], 0
    for i in range(3):
        op = -1j * dG * ion_operator(i, POS[i], charges[i], k_mesh)
        op_t = -1j * dG * ion_operator(i, POS[i], charges[i], K_TEST)[0]
        n1 = np.linalg.solve(dielectric, respond(op)[0])
        screen = local_matrix(kernel @ n1)
        dn.append(n1)
        dmu.append(respond(op + screen)[1])
        elements.append(dagger(ct) @ (op_t + screen) @ ct)
        bare.append(dagger(ct) @ op_t @ ct)
        bare_mesh = bare_mesh + op

    # independent road: differentiate self-consistent displaced Hamiltonians
    h, finite = 0.01, []
    for i in range(3):
        d_h = 0
        for s, weight in ((-2, 1), (-1, -8), (1, 8), (2, -1)):
            moved = POS.copy()
            moved[i] += s * h
            v_s = scf(moved, charges, kT, v)[0]
            d_h = d_h + weight * hamiltonian(K_TEST, v_s, moved, charges)[0]
        finite.append(dagger(ct) @ (d_h / (12 * h)) @ ct)

    step = 1e-4
    dh_dk = (hamiltonian(K_TEST + step, v, POS, charges)[0]
             - hamiltonian(K_TEST - step, v, POS, charges)[0]) / (2 * step)
    mv = dagger(ct) @ dh_dk @ ct / (2 * HB2M)  # m * velocity / hbar
    diag_mesh = np.einsum('kgn,kgh,khn->kn', c.conj(), bare_mesh, c).real
    grad_n = np.fft.ifft(1j * G_grid * np.fft.fft(n)).real
    low = np.s_[:6, :6]
    elements, finite, bare = map(np.array, (elements, finite, bare))
    return dict(
        e=et, p=p, mv=mv, el=elements, formula=formula, bare=bare.sum(axis=0),
        err=np.abs(elements.sum(axis=0) - formula)[low].max(),
        err_fd=np.abs(finite.sum(axis=0) - formula)[low].max(),
        err_ion=np.abs(finite - elements)[:, :6, :6].max(),
        err_mv=np.abs(elements.sum(axis=0) + 1j * gap * mv)[low].max(),
        diag_sum=np.abs(np.diag(elements.sum(axis=0))[:6]).max(),
        err_n=np.abs(sum(dn) + grad_n).max(), grad=np.abs(grad_n).max(),
        dmu=np.array(dmu), force=(f * diag_mesh).sum() / NK,
        eps_min=np.abs(np.linalg.eigvals(dielectric)).min(),
        nmin=n.min(), nmax=n.max(), mesh_e=e, f=f)


insulator = study(np.array([1.0, 2.0, 1.0]), 0.02)
metal = study(np.array([1.0, 2.0, 2.0]), 0.5)

for r in (insulator, metal):
    assert r['eps_min'] > 1e-3             # response has a unique solution
    assert r['err'] < 1e-6                 # SCF residual, exchange aliasing, rounding
    assert r['err_ion'] < 5e-5             # finite-difference truncation
    assert r['err_fd'] < 5e-5
    assert r['diag_sum'] < 1e-6
    assert r['err_n'] < 1e-6               # summed density response = -dn/dx
    assert abs(r['force']) < 1e-6          # occupied sum of bare diagonals
    single = np.abs(np.einsum('inn->in', r['el'])[:, :4]).max()
    assert single > 1e-2                   # zero diagonals need the sum
    assert np.abs(np.diag(r['bare'])[:4]).max() > 1e-2
    assert r['err_mv'] > 1e-3              # m*velocity cannot replace p
assert abs(metal['dmu'].sum()) < 1e-6
assert np.abs(metal['dmu']).max() > 1e-3


def z(a):
    return f"{a.real + 0.0:+.5f} {a.imag + 0.0:+.5f}i"


print(f"period {L} A, area {AREA} A^2, test k {K_TEST[0]:.5f} 1/A")
print("ion positions (A):", POS, " charge widths (A):", SIGMA)
print("nonlocal strengths (eV):", DNL, f" projector width {SNL} A")
print(f"plane waves {len(G)}, grid points {NGRID}, k points {NK}")
print("CELL 1: ionic charges 1, 2, 1; kT = 0.02 eV")
r = insulator
print(f"gap between bands 2 and 3 on the k mesh: "
      f"{r['mesh_e'][:, 2].min() - r['mesh_e'][:, 1].max():.4f} eV")
print(f"density min, max: {r['nmin']:.4f}, {r['nmax']:.4f} 1/A")
print("band energies 1-4 at test k (eV):", np.round(r['e'][:4], 5))
print("p_nn/hbar, n = 1-4 (1/A):", np.round(np.diag(r['p']).real[:4], 5))
for m, n in ((0, 1), (0, 2), (1, 2)):
    print(f"<{m+1}|..|{n+1}>: e_n-e_m = {r['e'][n]-r['e'][m]:.5f} eV, "
          f"p/hbar = {z(r['p'][m, n])} 1/A")
    for i in range(3):
        print(f"   ion {i+1}:   {z(r['el'][i, m, n])} eV/A")
    print(f"   sum:     {z(r['el'][:, m, n].sum())} eV/A")
    print(f"   formula: {z(r['formula'][m, n])} eV/A")
size = abs(r['el'][:, 0, 1].sum())
print(f"|sum <1|..|2>| = {size:.5f} eV/A = {size*const.e*1e19:.5f} nN")
print("diagonals (eV/A): ion 1, ion 2, ion 3, |sum|, bare sum")
for n in range(4):
    d = r['el'][:, n, n].real
    print(f"   n={n+1}: {d[0]:+.5f} {d[1]:+.5f} {d[2]:+.5f} "
          f"{abs(d.sum()):.1e} {r['bare'][n, n].real:+.5f}")
print("CELL 2 (metal): ionic charges 1, 2, 2; kT = 0.5 eV")
print("mean occupation of bands 1-4:",
      np.round(metal['f'].mean(axis=0)[:4], 4))
print("d(mu)/dx for ions 1-3 (eV/A):", np.round(metal['dmu'], 5))
print(f"   |sum| = {abs(metal['dmu'].sum()):.1e} eV/A")
print("LARGEST DEVIATIONS, bands 1-6, cell 1 and cell 2")
for key, label, unit in (
        ('err', 'response sum - formula', 'eV/A'),
        ('err_fd', 'displaced-crystal sum - formula', 'eV/A'),
        ('err_ion', 'response - displaced crystal, per ion', 'eV/A'),
        ('diag_sum', 'summed diagonal', 'eV/A'),
        ('err_n', 'density response + dn/dx', '1/A^2'),
        ('grad', 'for scale: dn/dx', '1/A^2'),
        ('force', 'occupied sum of bare diagonals', 'eV/A'),
        ('err_mv', 'sum - formula with m*v for p', 'eV/A'),
        ('eps_min', 'smallest |eigenvalue| of 1 - chi0 K', '(no unit)')):
    print(f"   {label}: {abs(insulator[key]):.2e}, "
          f"{abs(metal[key]):.2e} {unit}")
print("ALL CHECKS PASSED")
```

It prints:

```
period 6.0 A, area 8.0 A^2, test k 0.15708 1/A
ion positions (A): [0.5 2.3 4.6]  charge widths (A): [0.4 0.4 0.5]
nonlocal strengths (eV): [0. 6. 3.]  projector width 0.5 A
plane waves 33, grid points 96, k points 12
CELL 1: ionic charges 1, 2, 1; kT = 0.02 eV
gap between bands 2 and 3 on the k mesh: 1.5492 eV
density min, max: 0.3190, 0.9026 1/A
band energies 1-4 at test k (eV): [-3.83642 -1.02701  1.45053  9.28453]
p_nn/hbar, n = 1-4 (1/A): [ 0.09411 -0.62151  0.97234 -1.89777]
<1|..|2>: e_n-e_m = 2.80941 eV, p/hbar = -0.05255 +0.28805i 1/A
   ion 1:   +0.00373 +0.70723i eV/A
   ion 2:   +1.76924 -0.84972i eV/A
   ion 3:   -0.96372 +0.29012i eV/A
   sum:     +0.80924 +0.14764i eV/A
   formula: +0.80924 +0.14764i eV/A
<1|..|3>: e_n-e_m = 5.28695 eV, p/hbar = +0.14330 +0.13868i 1/A
   ion 1:   +0.44391 -1.49010i eV/A
   ion 2:   +0.89510 +0.76810i eV/A
   ion 3:   -0.60584 -0.03564i eV/A
   sum:     +0.73318 -0.75764i eV/A
   formula: +0.73318 -0.75764i eV/A
<2|..|3>: e_n-e_m = 2.47754 eV, p/hbar = +0.36959 +0.43201i 1/A
   ion 1:   +0.33066 -0.59710i eV/A
   ion 2:   +0.66250 -0.61377i eV/A
   ion 3:   +0.07716 +0.29521i eV/A
   sum:     +1.07033 -0.91566i eV/A
   formula: +1.07033 -0.91566i eV/A
|sum <1|..|2>| = 0.82260 eV/A = 1.31795 nN
diagonals (eV/A): ion 1, ion 2, ion 3, |sum|, bare sum
   n=1: -0.82129 +1.33648 -0.51519 2.1e-12 +1.06302
   n=2: +0.31452 -0.79808 +0.48356 2.6e-12 -1.09226
   n=3: +0.47235 -0.49329 +0.02094 7.6e-14 +0.13286
   n=4: +0.17503 -0.07224 -0.10279 3.7e-13 -0.11316
CELL 2 (metal): ionic charges 1, 2, 2; kT = 0.5 eV
mean occupation of bands 1-4: [2.0000e+00 1.9975e+00 1.0020e+00 5.0000e-04]
d(mu)/dx for ions 1-3 (eV/A): [ 0.00213 -0.03912  0.03699]
   |sum| = 5.0e-12 eV/A
LARGEST DEVIATIONS, bands 1-6, cell 1 and cell 2
   response sum - formula: 1.05e-11, 3.70e-11 eV/A
   displaced-crystal sum - formula: 5.91e-07, 6.01e-07 eV/A
   response - displaced crystal, per ion: 3.96e-07, 3.93e-07 eV/A
   summed diagonal: 2.62e-12, 1.36e-11 eV/A
   density response + dn/dx: 3.32e-12, 1.18e-11 1/A^2
   for scale: dn/dx: 5.05e-01, 2.89e-01 1/A^2
   occupied sum of bare diagonals: 1.59e-11, 6.85e-12 eV/A
   sum - formula with m*v for p: 2.37e+00, 2.11e+00 eV/A
   smallest |eigenvalue| of 1 - chi0 K: 9.56e-01, 9.57e-01 (no unit)
ALL CHECKS PASSED
```
